\section{The problem}

Take the free atoms Ne, Ar, Kr and Zn in their closed-subshell ground configurations. Use non-relativistic Hartree--Fock theory, so that the many-electron state is a single determinant.

\begin{enumerate}
\item From the electron density $\rho(r)$, decide how many shells each atom has, and where one shell ends and the next begins.
\item Integrate $\rho$ over each shell and compare the populations with the ideal numbers $2,8$ (Ne), $2,8,8$ (Ar), $2,8,18,8$ (Kr) and $2,8,18,2$ (Zn).
\item Explain why the populations are not integers.
\end{enumerate}

Gaussian units are used. Lengths are given in $a_0=\hbar^2/(me^2)=0.52918$ \AA. Correlation and relativity are left out, so the numbers describe the Hartree--Fock atoms and are not predictions of measured densities.

\subsection*{The orbitals}

Write a spatial orbital as $R_a(r)Y_{lm}$ with $u_a=rR_a$. The nucleus and the total charge give a central potential. Exchange needs the same-spin density matrix, to which a filled subshell $b$ contributes
\[
\frac{2l_b+1}{4\pi}R_b(r)R_b(r')P_{l_b}(\cos\omega),
\]
where $\omega$ is the angle between $\mathbf r$ and $\mathbf r'$. Multiply this by
\[
\frac{1}{|\mathbf r-\mathbf r'|}=\sum_k\frac{r_<^k}{r_>^{k+1}}P_k(\cos\omega).
\]
A kernel $f(\cos\omega)$ is rotationally invariant, so it multiplies every $Y_{lm}$ of given $l$ by the same factor. Acting on $P_l$ and evaluating at the pole gives this factor as $2\pi\int_{-1}^{1}fP_l\,d\mu$. Hence
\begin{align}
\varepsilon_a u_a={}&\left[-\frac{\hbar^2}{2m}\left(\frac{d^2}{dr^2}-\frac{l_a(l_a+1)}{r^2}\right)-\frac{Ze^2}{r}+V_{\rm H}(r)\right]u_a \notag\\
&-e^2\sum_{b,k}(2l_b+1)\,g_k^{ab}\,u_b(r)\int_0^\infty\frac{r_<^k}{r_>^{k+1}}u_b(r')u_a(r')\,dr',
\end{align}
with
\[
g_k^{ab}=\tfrac12\int_{-1}^{1}P_{l_a}P_kP_{l_b}\,d\mu,\qquad
V_{\rm H}(r)=e^2\sum_b2(2l_b+1)\int_0^\infty\frac{u_b(r')^2}{r_>}\,dr'.
\]
These equations are solved to self-consistency on a radial mesh. For Zn the energy is $-1777.848$ hartree. A separate Gaussian-basis calculation gives $-1777.847$ hartree, slightly higher, as expected of a restricted variational basis.

\section{A tempting solution, which is wrong}

A shell is a heap of charge, and the Laplacian detects heaps. To see this, average $\rho$ over a sphere of small radius $h$ about a point. The linear Taylor term vanishes, and $h_\alpha h_\beta$ averages to $h^2\delta_{\alpha\beta}/3$, so
\begin{equation}
\bar\rho=\rho+\frac{h^2}{6}\nabla^2\rho+O(h^4).
\end{equation}
Where $\nabla^2\rho<0$, the density exceeds its average over the surrounding sphere: charge is concentrated. One therefore counts the zones with $\nabla^2\rho<0$ and calls each a shell. The first zone starts at the nucleus. The computed zones, in units of $a_0$, are:

\begin{center}
\begin{tabular}{lllll}
 & 1st & 2nd & 3rd & 4th\\
Ne & $<0.100$ & 0.427--0.739 & & \\
Ar & $<0.055$ & 0.204--0.345 & 0.952--1.463 & \\
Kr & $<0.027$ & 0.093--0.152 & 0.344--0.520 & 1.417--1.628\\
Zn & $<0.033$ & 0.114--0.187 & 0.447--0.682 & 
\end{tabular}
\end{center}

Ne, Ar and Kr give 2, 3 and 4 shells, as they should. Zn gives 3. The tempting conclusion is that Zn has three shells with ideal populations 2, 8 and 20, the two $4s$ electrons having merged with the eighteen of the M shell.

\section{Where the fault lies}

The zones are correctly computed. The fault is the assumption that every shell must produce a zone. To see what a zone requires, define the logarithmic slope
\begin{equation}
s(r)=-\frac{d\ln\rho}{d\ln r},\qquad \rho'=-\frac{s\rho}{r}.
\end{equation}
Let $\dot s=ds/d\ln r=r\,ds/dr$. Differentiating $\rho'$ once more,
\begin{align}
\rho''&=-\frac{\rho}{r}\frac{ds}{dr}+\frac{s\rho}{r^2}-\frac{s\rho'}{r}
=\frac{\rho}{r^2}\left(-\dot s+s+s^2\right),\\
\nabla^2\rho&=\rho''+\frac{2\rho'}{r}
=\frac{\rho}{r^2}\left(s^2-s-\dot s\right).
\label{eq:slope}
\end{align}
Charge is concentrated where
\begin{equation}
\dot s>s(s-1).
\label{eq:cond}
\end{equation}
If the density already falls steeply, so that $s$ is well above 1, its slope must steepen very quickly to meet this condition. A pure exponential $\rho\propto e^{-\kappa r}$ has $s=\dot s=\kappa r$ and meets it for $r<2/\kappa$ but not farther out.

Now evaluate \eqref{eq:slope} in the outer shell of each atom, at the point where $r^2\nabla^2\rho/\rho$ is least. The search runs from the outer border found in the next section to the radius that leaves 0.01 electron outside.

\begin{center}
\begin{tabular}{lcccc}
 & $r/a_0$ & $s$ & $\dot s$ & $s^2-s-\dot s$\\
Ne & 0.550 & 1.495 & 2.651 & $-1.91$\\
Ar & 1.145 & 1.579 & 5.021 & $-4.11$\\
Kr & 1.513 & 2.485 & 4.278 & $-0.59$\\
Zn & 2.795 & 3.965 & 2.044 & $+9.71$
\end{tabular}
\end{center}

For Zn, concentration at this point would need $\dot s>3.965\times2.965=11.76$, but $\dot s$ is 2.04. This is the most favourable point in the region, and it misses by a wide margin. Krypton meets the condition, though with a smaller margin than Ne or Ar, and its outer zone is only $0.21\,a_0$ wide. Among these four atoms the Laplacian therefore fails for Zn alone.

A weaker criterion does not rescue it. One might accept a local maximum of $-\nabla^2\rho$ even where $-\nabla^2\rho$ stays negative. Counting the nuclear cusp as the first maximum, Zn still has three.

A direct check is to delete the $4s$ orbital from the Zn density and leave the other orbitals frozen. There are three zones before the deletion and three after it. The number of zones does not register whether the N shell is occupied, so it cannot show that the N shell has merged with the M shell. In Ar, by contrast, deleting the $n=3$ orbitals reduces the count from three to two.

The Laplacian is linear in $\rho$: the contributions of inner and outer orbitals are added, and only the sign of the sum is read. What is needed is a quantity that responds when the density passes from one set of orbitals to another.

\section{The right solution}

\subsection{Same-spin electrons close together}

Let $\phi_i$ be the real occupied orbitals of spin $\sigma$, with $\rho_\sigma=\sum_i\phi_i^2$ and $\gamma(\mathbf r,\mathbf r')=\sum_i\phi_i(\mathbf r)\phi_i(\mathbf r')$. For a single determinant the same-spin pair density is $\rho_\sigma(\mathbf r)\rho_\sigma(\mathbf r')-\gamma^2$. Given one electron at $\mathbf r$, the density of other electrons of the same spin at $\mathbf r+\mathbf h$ is
\begin{equation}
P(\mathbf r,\mathbf h)=\rho_\sigma(\mathbf r+\mathbf h)-\frac{\gamma(\mathbf r,\mathbf r+\mathbf h)^2}{\rho_\sigma(\mathbf r)}.
\end{equation}
Expand to second order in $\mathbf h$, with all functions on the right taken at $\mathbf r$. Put $B=\sum_i\phi_i(\mathbf h\cdot\nabla)^2\phi_i$ and $T=\sum_i(\mathbf h\cdot\nabla\phi_i)^2$. Since $\sum_i\phi_i\nabla\phi_i=\frac12\nabla\rho_\sigma$ and $(\mathbf h\cdot\nabla)^2\rho_\sigma=2T+2B$,
\begin{align}
\rho_\sigma(\mathbf r+\mathbf h)&=\rho_\sigma+\mathbf h\cdot\nabla\rho_\sigma+T+B+\dots,\\
\gamma&=\rho_\sigma+\tfrac12\mathbf h\cdot\nabla\rho_\sigma+\tfrac12B+\dots,\\
\frac{\gamma^2}{\rho_\sigma}&=\rho_\sigma+\mathbf h\cdot\nabla\rho_\sigma+B+\frac{(\mathbf h\cdot\nabla\rho_\sigma)^2}{4\rho_\sigma}+\dots
\end{align}
On subtraction the zeroth and first orders cancel, as the Pauli principle requires, and so does $B$. Averaging over the directions of $\mathbf h$ leaves
\begin{equation}
\bar P=\frac{h^2}{3}D_\sigma+O(h^4),\qquad
D_\sigma=\sum_i|\nabla\phi_i|^2-\frac{|\nabla\rho_\sigma|^2}{4\rho_\sigma}.
\end{equation}
A small $D_\sigma$ means that an electron keeps others of its own spin away from its neighbourhood: it is localised there.

\subsection{Why $D_\sigma$ responds to a change of shell}

Sum the squared antisymmetric combinations over pairs. Each pair occurs twice in the unrestricted double sum, hence the factor $\frac12$:
\begin{align}
\sum_{i<j}|\phi_i\nabla\phi_j-\phi_j\nabla\phi_i|^2
&=\tfrac12\sum_{ij}\left(\phi_i^2|\nabla\phi_j|^2+\phi_j^2|\nabla\phi_i|^2-2\phi_i\phi_j\nabla\phi_i\cdot\nabla\phi_j\right)\notag\\
&=\rho_\sigma\sum_i|\nabla\phi_i|^2-\tfrac14|\nabla\rho_\sigma|^2=\rho_\sigma D_\sigma .
\label{eq:pairs}
\end{align}
Thus $D_\sigma\ge0$. Where both orbitals are non-zero, a pair contributes $\phi_i^2\phi_j^2|\nabla\ln|\phi_j/\phi_i||^2$ to $\rho_\sigma D_\sigma$. This term needs both orbitals to have weight at the point and their ratio to vary, so it registers the passage of the density from one orbital to another, and it vanishes when a single orbital makes up the density. Pairs within one shell, such as $2s$ and $2p$, contribute as well, so this argument alone does not prove that $D_\sigma$, measured against the local density, peaks between shells; that is found numerically below. Unlike the Laplacian, $D_\sigma$ contains products of different orbitals.

\subsection{The localisation function}

$D_\sigma$ has to be compared with a scale set by the local density. In a uniform gas with two spins, $k_F=(3\pi^2\rho)^{1/3}$, and the kinetic energy density is
\begin{equation}
t_h=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\frac{\hbar^2k^2}{2m}
=\frac{\hbar^2k_F^5}{10\pi^2m}
=c_F\frac{\hbar^2}{m}\rho^{5/3},
\end{equation}
where $c_F=\frac{3}{10}(3\pi^2)^{2/3}=2.8712$.

In a closed-subshell atom $\rho_\sigma=\rho/2$, so $|\nabla\rho_\sigma|^2/(4\rho_\sigma)=|\nabla\rho|^2/(8\rho)$. Let $G=\sum|\nabla\phi|^2$ run over the occupied orbitals of both spins. Then $D_\sigma=G/2-|\nabla\rho|^2/(8\rho)$. With $t=\hbar^2G/(2m)$ and $t_W=\hbar^2|\nabla\rho|^2/(8m\rho)$ this reads $t-t_W=(\hbar^2/m)D_\sigma$. The electron localisation function (ELF) is
\begin{equation}
\eta=\frac{1}{1+\chi^2},\qquad
\chi=\frac{t-t_W}{t_h}=\frac{D_\sigma}{c_F\rho^{5/3}}.
\end{equation}
The factor $\hbar^2/m$ has cancelled. One orbital per spin gives $\chi=0$ and $\eta=1$. The uniform gas has $t_W=0$, so $\chi=1$ and $\eta=\frac12$.

\subsection{Radial form}

For a filled subshell, $\sum_m|Y_{lm}|^2=(2l+1)/4\pi$ is constant. The Laplacian of this constant is zero, and $r^2\nabla^2Y_{lm}=-l(l+1)Y_{lm}$. With real harmonics,
\begin{equation}
0=2\sum_m|\nabla Y_{lm}|^2+2\sum_mY_{lm}\nabla^2Y_{lm}
\;\Rightarrow\;
\sum_m|\nabla Y_{lm}|^2=\frac{l(l+1)}{r^2}\,\frac{2l+1}{4\pi}.
\end{equation}
The radial and angular parts of $\nabla\phi$ are perpendicular, and each spatial orbital holds two electrons. Therefore
\begin{equation}
\rho=\sum_{nl}\frac{2(2l+1)}{4\pi}R_{nl}^2,\qquad
G=\sum_{nl}\frac{2(2l+1)}{4\pi}\left[R_{nl}'^2+\frac{l(l+1)}{r^2}R_{nl}^2\right],
\end{equation}
and $\eta$ depends on $r$ alone.

A low value of $\eta$ does not by itself mark a border. If a single $p$ subshell made up the density, then $G-\rho'^2/(4\rho)=2\rho/r^2$, so $D_\sigma=\rho/r^2$ and $\chi=1/(c_Fr^2\rho^{2/3})$. This grows without limit in an exponential tail, and $\eta\to0$ there. A border is therefore taken at a minimum of $\eta$, with higher values on both sides.

\subsection{Borders and populations}

Let $r_1<r_2<\dots$ be the minima of $\eta$, with $r_0=0$. The last shell extends to infinity, which in the calculation is a wall at $35\,a_0$. The populations are
\begin{equation}
N_k=\int_{r_{k-1}}^{r_k}4\pi r^2\rho(r)\,dr .
\end{equation}
The search for minima leaves out the outermost 0.01 electron, and it ignores dips in $\eta$ shallower than 0.005; the integrals include the whole density. The results are:

\begin{center}
\begin{tabular}{lll}
 & borders $r_k/a_0$ & populations $N_k$\\
Ne & 0.299 & 2.16, 7.84\\
Ar & 0.144, 0.738 & 2.21, 7.87, 7.92\\
Kr & 0.066, 0.267, 1.017 & 2.23, 8.52, 17.10, 8.14\\
Zn & 0.081, 0.344, 1.804 & 2.23, 8.35, 17.21, 2.22
\end{tabular}
\end{center}

Zn has four shells. Its outer border lies at $1.80\,a_0\approx0.95$ \AA, well outside the last zone of charge concentration, which ends at $0.682\,a_0$. At this border $\eta=0.147$, so $\chi=\sqrt{1/0.147-1}=2.4$: the excess kinetic energy density $t-t_W$ is 2.4 times the uniform-gas value at the same density. Deleting the frozen $4s$ orbital reduces the number of ELF shells from four to three, while the number of Laplacian zones stays at three.

The populations follow the ideal numbers without reaching them. The largest absolute deviation is in the M shell of Kr, $17.10-18=-0.90$ electron, or 5\% of 18. The largest relative deviation is in its K shell, $+0.23$ electron, or 12\% of 2. These deviations are not basis-set errors: repeating the calculation in the Gaussian basis, with its own minima, changes no population by more than about 0.01 electron.

\subsection{Why the populations are not integers}

A sphere cuts space, whereas orbitals overlap. Splitting the Zn density by principal quantum number shows how many electrons of each $n$ lie in each ELF shell:

\begin{center}
\begin{tabular}{lcccc}
 & K & L & M & N\\
$n=1$ & 1.701 & 0.299 & 0.000 & 0.000\\
$n=2$ & 0.463 & 6.847 & 0.690 & 0.000\\
$n=3$ & 0.061 & 1.195 & 16.198 & 0.546\\
$n=4$ & 0.000 & 0.005 & 0.322 & 1.672
\end{tabular}
\end{center}

The $n=3$ orbitals lose $0.061+1.195+0.546=1.802$ electrons to other regions. The M region gains $0.690+0.322=1.012$ from other orbitals. The balance is $-0.790$, which turns 18 into 17.21. The N region holds $1.672+0.546=2.218$ electrons, about a quarter of them from $n=3$. Its closeness to 2 thus results from a partial cancellation and does not mean that the region contains just the $4s$ pair.

This table uses the canonical Hartree--Fock orbitals. Mixing the occupied orbitals among themselves by an orthogonal transformation would change its rows. It would leave $\gamma$ unchanged, and with it $\rho$, $\eta$, the borders and the column sums.

\section{What the answer means}

The ELF minima give the expected number of shells in all four atoms, with populations within one electron of the ideal numbers. The Laplacian gives the same number for Ne, Ar and Kr but misses the N shell of Zn. A zone with $\nabla^2\rho<0$ shows that charge is concentrated there; the absence of such a zone does not show that a shell is absent.

The derivation of $D_\sigma$ assumed a single determinant, and the closed-shell formula assumed equal spin densities. An open-shell atom needs $D_\sigma$ for each spin separately, and a correlated state needs its own pair density. The accompanying numerical check tests the pair-density expansion, identity \eqref{eq:pairs}, the slope formula \eqref{eq:slope} and the constant $c_F$, each against an independent evaluation.

\section*{Computed values}
The listing of the program is left out; the values it computed are these.
\begin{verbatim}
uniform-gas constant: formula 2.8712, sum 2.8713 (no unit)
Bohr radius: 0.52918 angstrom
Ne energy: mesh -128.5471, Gaussian -128.5468 hartree
Ne ELF minima at r = 0.2986 bohr
Ne ELF at minima: 0.146 (no unit)
Ne outer border: 0.158 angstrom
Ne shell populations: 2.162 7.838 electrons
Ne largest change in Gaussian basis: 0.002 electrons
Ne Laplacian: 2 zones, 2 maxima with cusp
Ne edges of zones: 0.100 0.427 0.739 bohr
Ne outer shell, least r^2 lap/rho: -1.912 at 0.550 bohr
Ne there s = 1.495, ds/dln r = 2.651 (no unit)
Ar energy: mesh -526.8175, Gaussian -526.8172 hartree
Ar ELF minima at r = 0.1439 0.7378 bohr
Ar ELF at minima: 0.238 0.089 (no unit)
Ar outer border: 0.390 angstrom
Ar shell populations: 2.206 7.871 7.923 electrons
Ar largest change in Gaussian basis: 0.002 electrons
Ar Laplacian: 3 zones, 3 maxima with cusp
Ar edges of zones: 0.055 0.204 0.345 0.952 1.463 bohr
Ar outer shell, least r^2 lap/rho: -4.107 at 1.145 bohr
Ar there s = 1.579, ds/dln r = 5.021 (no unit)
Kr energy: mesh -2752.0550, Gaussian -2752.0543 hartree
Kr ELF minima at r = 0.0659 0.2667 1.0166 bohr
Kr ELF at minima: 0.295 0.253 0.167 (no unit)
Kr outer border: 0.538 angstrom
Kr shell populations: 2.231 8.524 17.101 8.143 electrons
Kr largest change in Gaussian basis: 0.004 electrons
Kr Laplacian: 4 zones, 4 maxima with cusp
Kr edges of zones: 0.027 0.093 0.152 0.344 0.520 1.417 1.628 bohr
Kr outer shell, least r^2 lap/rho: -0.587 at 1.513 bohr
Kr there s = 2.485, ds/dln r = 4.278 (no unit)
Zn energy: mesh -1777.8481, Gaussian -1777.8472 hartree
Zn ELF minima at r = 0.0806 0.3444 1.8037 bohr
Zn ELF at minima: 0.282 0.207 0.147 (no unit)
Zn outer border: 0.954 angstrom
Zn shell populations: 2.225 8.346 17.210 2.218 electrons
Zn largest change in Gaussian basis: 0.010 electrons
Zn Laplacian: 3 zones, 3 maxima with cusp
Zn edges of zones: 0.033 0.114 0.187 0.447 0.682 bohr
Zn outer shell, least r^2 lap/rho: 9.711 at 2.795 bohr
Zn there s = 3.965, ds/dln r = 2.044 (no unit)
Zn n=1 electrons in K L M N: 1.701 0.299 0.000 0.000
Zn n=2 electrons in K L M N: 0.463 6.847 0.690 0.000
Zn n=3 electrons in K L M N: 0.061 1.195 16.198 0.546
Zn n=4 electrons in K L M N: 0.000 0.005 0.322 1.672
Zn without n=4: 3 ELF shells, 3 Laplacian zones
Ar without n=3: 2 ELF shells, 2 Laplacian zones
Zn pair density / (s^2 D/3), r = 1.0 bohr, s to 0: 1.00000
verified
\end{verbatim}
